# Where Near-Field Radiative Heat Is Deposited in a Local Absorber: a program that tests the result

```python
"""
Near-field radiative heat deposited in a local absorber.

Result under test: without multiple reflections and in the quasistatic limit,
the flux surviving to depth z is q(z)/q(0) = d^2/(d+z)^2, so half of the heat
is deposited within (sqrt(2)-1) d.

Symbols: d (gap) vacuum gap; z (depth) distance below the absorber surface;
k in-plane wavevector; eps1, eps2 permittivities of emitter and absorber;
r = (eps-1)/(eps+1) quasistatic reflection coefficient; R = r1*r2.
Lengths are in nm, photon energies in eV, fluxes in W/m^2.
The electrostatic matching test uses Gaussian units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

HBAR_C = const.hbar * const.c / const.e * 1e9       # eV nm
HBAR_EV = const.hbar / const.e                      # eV s
K_B = const.k / const.e                             # eV/K
HALF = np.sqrt(2) - 1


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def reflect(eps):
    return (eps - 1) / (eps + 1)


def simple_survival(depth, gap):
    return gap**2 / (gap + depth)**2


# ---- Flux from fluctuating sources and explicit boundary matching ----
def matched_flux(k, gap, eps1, eps2, depth):
    """Power absorbed below depth, per dk, for unit thermal energy Theta."""
    g = np.exp(-k * gap)
    # Unknowns: wave reflected into emitter, two gap waves, absorber wave.
    matrix = np.array([[1, -1, -g, 0],
                       [eps1, 1, -g, 0],
                       [0, g, 1, -1],
                       [0, -g, 1, eps2]], dtype=complex)
    amplitude = np.linalg.solve(matrix, np.array([-1, eps1, 0, 0]))[3]
    s, ws = gauss(0, 18 / k, 40)                    # source depth
    z, wz = gauss(depth, depth + 18 / k, 40)        # absorption depth
    # Normal and in-plane dipole sheets give equal potential magnitudes.
    source = 2 * abs(2 * np.pi / eps1)**2 * np.exp(-2 * k * s)
    potential2 = abs(amplitude)**2 * np.exp(-2 * k * z)
    field2 = 2 * k**2 * potential2
    strength = eps1.imag / (2 * np.pi**2)
    loss = eps2.imag / (4 * np.pi)
    return k / (2 * np.pi) * strength * loss * (ws @ source) * (wz @ field2)


for k_test in (0.2, 1.0, 2.5):
    for depth_test in (0.0, 0.6):
        e1, e2 = 2 + 2j, -1.5 + 0.8j
        ra, rb = reflect(e1), reflect(e2)
        formula = (k_test / np.pi**2 * ra.imag * rb.imag
                   * np.exp(-2 * k_test * (1 + depth_test))
                   / abs(1 - ra * rb * np.exp(-2 * k_test))**2)
        direct = matched_flux(k_test, 1.0, e1, e2, depth_test)
        assert abs(direct / formula - 1) < 1e-8

# Weak reflectors: integrate the matched solution over all wavevectors.
k_nodes, k_weights = gauss(0, 20, 60)
weak = 1.02 + 0.02j


def weak_flux(depth):
    return sum(w * matched_flux(k, 1.0, weak, weak, depth)
               for k, w in zip(k_nodes, k_weights))


weak_total = weak_flux(0.0)
for depth_test in (HALF, 1.0, 3.0):
    ratio = weak_flux(depth_test) / weak_total
    assert abs(ratio - simple_survival(depth_test, 1.0)) < 1e-4


# ---- Real-space sum over isotropic dipoles in the emitter ----
def dipole_density(distance):
    def integrand(rho, height):
        vector = np.array([rho, 0.0, height])
        r2 = vector @ vector
        tensor = (3 * np.outer(vector, vector) - r2 * np.eye(3)) / r2**2.5
        return 2 * np.pi * rho * np.sum(tensor**2)
    return dblquad(integrand, distance, np.inf, 0, np.inf,
                   epsabs=1e-7, epsrel=1e-6)[0]


surface_density = dipole_density(1.0)
for depth_test in (HALF, 1.0):
    ratio = dipole_density(1 + depth_test) / surface_density
    assert abs(ratio - (1 + depth_test)**-3) < 1e-5


# ---- Channel sums: each channel has a flux weight and a field decay ----
def survival(channels, depth):
    weight, decay = channels
    return np.sum(weight * np.exp(-2 * decay * depth)) / np.sum(weight)


def half_depth(channels, gap):
    return brentq(lambda z: survival(channels, z) - 0.5, 0, 50 * gap,
                  xtol=1e-12 * gap)


def quasistatic_channels(spectral, r1, r2, gap):
    k, wk = gauss(0, 25 / gap, 160)
    denominator = abs(1 - (r1 * r2)[:, None] * np.exp(-2 * k * gap))**2
    weight = ((spectral * r1.imag * r2.imag)[:, None] / np.pi**2
              * wk * k * np.exp(-2 * k * gap) / denominator)
    return weight.ravel(), np.broadcast_to(k, weight.shape).ravel()


def full_channels(energy, spectral, eps1, eps2, gap, multiple=True):
    """Both polarizations, evanescent and propagating, with retardation."""
    k0 = (energy / HBAR_C)[:, None]
    t = np.linspace(0, 1, 600)
    span = np.log(20 / gap / (1e-3 * k0))
    kappa = 1e-3 * k0 * np.exp(span * t)
    x, wx = gauss(0, 1, 40)
    kz0 = np.concatenate([1j * kappa, k0 * x + 0j], axis=1)
    measure = np.concatenate([kappa**2 * span * (t[1] - t[0]),
                              k0**2 * x * wx], axis=1)
    evanescent = np.arange(kz0.shape[1]) < len(t)
    e1, e2 = eps1[:, None], eps2[:, None]
    kz1 = np.sqrt((e1 - 1) * k0**2 + kz0**2)
    kz2 = np.sqrt((e2 - 1) * k0**2 + kz0**2)
    phase = np.exp(2j * kz0 * gap)
    total = 0
    for a1, a2 in ((e1, e2), (1, 1)):               # p, then s waves
        r1 = (a1 * kz0 - kz1) / (a1 * kz0 + kz1)
        r2 = (a2 * kz0 - kz2) / (a2 * kz0 + kz2)
        transmission = np.where(evanescent,
                                4 * r1.imag * r2.imag * abs(phase),
                                (1 - abs(r1)**2) * (1 - abs(r2)**2))
        if multiple:
            transmission = transmission / abs(1 - r1 * r2 * phase)**2
        total = total + transmission
    weight = spectral[:, None] * measure * total / (4 * np.pi**2)
    is_propagating = np.broadcast_to(~evanescent, weight.shape).ravel()
    return (weight.ravel(), kz2.imag.ravel()), is_propagating


# ---- Reflection series and first-order shift of the half-depth ----
r_test = np.array([reflect(2 + 2j)])
R_test = r_test[0]**2
order = np.arange(1, 201)
series = [np.sum((R_test**order).imag / (order + u)**2) for u in (0, 0.7)]
test_channels = quasistatic_channels(np.ones(1), r_test, r_test, 1.0)
assert abs(survival(test_channels, 0.7) - series[1] / series[0]) < 1e-8

shift_coefficient = 2 * np.sqrt(2) * (23 / 8 - 2 * np.sqrt(2))
small_R = 0.001 + 0.001j
small_r = np.array([np.sqrt(small_R)])
small_half = half_depth(
    quasistatic_channels(np.ones(1), small_r, small_r, 1.0), 1.0)
assert abs((small_half - HALF) / small_R.real / shift_coefficient - 1) < 5e-3

# ---- Full electrodynamics: quasistatic limit and conductor failure ----
one = np.ones(1)
photon = np.array([0.1])
eps_test = np.array([2 + 2j])
deviations = []
for gap_test in (200.0, 20.0, 2.0):
    channels, _ = full_channels(photon, one, eps_test, eps_test,
                                gap_test, multiple=False)
    deviations.append(abs(half_depth(channels, gap_test) / gap_test - HALF))
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 5e-4

metal_gap = 100.0
eps_metal = np.array([-3000 + 3000j])
metal_channels, _ = full_channels(photon, one, eps_metal, eps_metal, metal_gap)
metal_half = half_depth(metal_channels, metal_gap)
skin_depth = HBAR_C / photon[0] / np.sqrt(eps_metal[0]).imag
assert metal_half < 0.5 * HALF * metal_gap

# ---- Worked example ----
gap = 20.0
T_hot, T_cold = 400.0, 300.0
eps_inf, strength, resonance, damping = 2.0, 0.4, 0.10, 0.02
energy, energy_weight = gauss(0.001, 0.6, 300)


def permittivity(high, amount, center, width):
    return high + amount * center**2 / (
        center**2 - energy**2 - 1j * width * energy)


def thermal_energy(temperature):
    return energy / np.expm1(energy / (K_B * temperature))


delta_theta = thermal_energy(T_hot) - thermal_energy(T_cold)
# With k in 1/nm, this factor makes channel sums come out in W/m^2.
spectral = delta_theta * energy_weight / HBAR_EV * const.e * 1e18
eps = permittivity(eps_inf, strength, resonance, damping)
r = reflect(eps)
single_weight = spectral * r.imag**2 / (4 * np.pi**2 * gap**2)
single_flux = np.sum(single_weight)
mean_R = np.sum(single_weight * (r**2).real) / single_flux
linear_half = gap * (HALF + shift_coefficient * mean_R)

quasi = quasistatic_channels(spectral, r, r, gap)
quasi_half = half_depth(quasi, gap)
full, propagating = full_channels(energy, spectral, eps, eps, gap)
full_half = half_depth(full, gap)
full_flux = np.sum(full[0])
propagating_share = np.sum(full[0][propagating]) / full_flux
full_mean = np.sum(full[0] / (2 * full[1])) / full_flux
simple_mean = quad(lambda z: simple_survival(z, gap), 0, np.inf)[0]
assert abs(simple_mean / gap - 1) < 1e-7
assert abs(linear_half - quasi_half) / gap < 0.01
assert abs(full_half / (HALF * gap) - 1) < 0.15
assert full_mean > 2 * gap

strong_eps = permittivity(2.1, 0.7, 0.13, 0.01)
strong_r = reflect(strong_eps)
strong_quasi = half_depth(
    quasistatic_channels(spectral, strong_r, strong_r, gap), gap)
strong_full_channels, _ = full_channels(
    energy, spectral, strong_eps, strong_eps, gap)
strong_full = half_depth(strong_full_channels, gap)
assert abs(strong_full - strong_quasi) / gap < 0.02

conductivity = 1.0                                  # W/(m K), rough
atomic_layer = 0.3                                  # nm, rough
temperature_scale = full_flux * full_mean * 1e-9 / conductivity
assert temperature_scale < 0.05 * (T_hot - T_cold)
eps_center = eps_inf + 1j * strength * resonance / damping
r_center = reflect(eps_center)
retardation = np.sqrt(abs(eps_center)) * resonance * gap / HBAR_C

print(f"Gap: {gap:.1f} nm")
print(f"Emitter temperature: {T_hot:.0f} K")
print(f"Absorber temperature: {T_cold:.0f} K")
print(f"High-frequency permittivity: {eps_inf:.1f} (no unit)")
print(f"Band strength: {strength:.1f} (no unit)")
print(f"Band resonance: {resonance:.2f} eV")
print(f"Band damping: {damping:.2f} eV")
print(f"Permittivity at resonance: {eps_center:.3f} (no unit)")
print(f"Reflection r at resonance: {r_center:.4f} (no unit)")
print(f"Product R at resonance: {r_center**2:.4f} (no unit)")
print(f"Retardation parameter at resonance: {retardation:.4f} (no unit)")
print(f"Half-depth over gap, simple law: {HALF:.6f} (no unit)")
print(f"Half-depth, simple law: {HALF * gap:.3f} nm")
print(f"Half-depth, simple law: {HALF * gap * 10:.2f} angstrom")
print(f"90 percent depth, simple law: {(np.sqrt(10)-1)*gap:.2f} nm")
print(f"Mean depth, simple law: {simple_mean:.2f} nm")
print(f"Net flux, simple theory: {single_flux:.4e} W/m^2")
print(f"Net flux, full theory: {full_flux:.4e} W/m^2")
for depth in (5.0, 20.0, 100.0):
    print(f"Survival to {depth:.0f} nm, simple law: "
          f"{simple_survival(depth, gap):.4f} (no unit)")
    print(f"Survival to {depth:.0f} nm, full theory: "
          f"{survival(full, depth):.4f} (no unit)")
print(f"Flux-weighted mean Re R: {mean_R:.4f} (no unit)")
print(f"Half-depth shift coefficient: {shift_coefficient:.5f} (no unit)")
print(f"Half-depth, first order in R: {linear_half:.3f} nm")
print(f"Half-depth, quasistatic with reflections: {quasi_half:.3f} nm")
print(f"Half-depth, full theory: {full_half:.3f} nm")
print(f"Propagating share of full flux: {100*propagating_share:.3f} percent")
print(f"Mean depth, full theory: {full_mean:.1f} nm")
print("Strong band: high-frequency permittivity 2.1, strength 0.7 (no unit)")
print("Strong band: resonance 0.13 eV, damping 0.01 eV")
print(f"Strong band, largest |R| on the energy grid: {np.max(abs(strong_r**2)):.3f} (no unit)")
print(f"Strong band half-depth, quasistatic: {strong_quasi:.3f} nm")
print(f"Strong band half-depth, full theory: {strong_full:.3f} nm")
print(f"Rough atomic layer thickness: {atomic_layer:.1f} nm")
print(f"Heat in that layer, simple law: "
      f"{100*(1-simple_survival(atomic_layer, gap)):.2f} percent")
print(f"Rough thermal conductivity: {conductivity:.1f} W/(m K)")
print(f"Internal temperature scale: {temperature_scale:.4f} K")
print(f"Conductor test: photon energy {photon[0]:.2f} eV")
print(f"Conductor test: permittivity {eps_metal[0]:.0f} (no unit)")
print(f"Conductor test: gap {metal_gap:.0f} nm")
print(f"Conductor field skin depth: {skin_depth:.2f} nm")
print(f"Conductor half-depth, simple law: {HALF*metal_gap:.2f} nm")
print(f"Conductor half-depth, full theory: {metal_half:.2f} nm")
for gap_test, deviation in zip((200, 20, 2), deviations):
    print(f"Retardation error of half-depth/gap at {gap_test} nm: "
          f"{deviation:.2e} (no unit)")
print("OK")
```

Printed output:

```
Gap: 20.0 nm
Emitter temperature: 400 K
Absorber temperature: 300 K
High-frequency permittivity: 2.0 (no unit)
Band strength: 0.4 (no unit)
Band resonance: 0.10 eV
Band damping: 0.02 eV
Permittivity at resonance: 2.000+2.000j (no unit)
Reflection r at resonance: 0.5385+0.3077j (no unit)
Product R at resonance: 0.1953+0.3314j (no unit)
Retardation parameter at resonance: 0.0170 (no unit)
Half-depth over gap, simple law: 0.414214 (no unit)
Half-depth, simple law: 8.284 nm
Half-depth, simple law: 82.84 angstrom
90 percent depth, simple law: 43.25 nm
Mean depth, simple law: 20.00 nm
Net flux, simple theory: 1.4201e+05 W/m^2
Net flux, full theory: 1.4780e+05 W/m^2
Survival to 5 nm, simple law: 0.6400 (no unit)
Survival to 5 nm, full theory: 0.6491 (no unit)
Survival to 20 nm, simple law: 0.2500 (no unit)
Survival to 20 nm, full theory: 0.2660 (no unit)
Survival to 100 nm, simple law: 0.0278 (no unit)
Survival to 100 nm, full theory: 0.0431 (no unit)
Flux-weighted mean Re R: 0.0494 (no unit)
Half-depth shift coefficient: 0.13173 (no unit)
Half-depth, first order in R: 8.414 nm
Half-depth, quasistatic with reflections: 8.408 nm
Half-depth, full theory: 8.638 nm
Propagating share of full flux: 0.656 percent
Mean depth, full theory: 707.8 nm
Strong band: high-frequency permittivity 2.1, strength 0.7 (no unit)
Strong band: resonance 0.13 eV, damping 0.01 eV
Strong band, largest |R| on the energy grid: 3.073 (no unit)
Strong band half-depth, quasistatic: 6.731 nm
Strong band half-depth, full theory: 6.800 nm
Rough atomic layer thickness: 0.3 nm
Heat in that layer, simple law: 2.93 percent
Rough thermal conductivity: 1.0 W/(m K)
Internal temperature scale: 0.1046 K
Conductor test: photon energy 0.10 eV
Conductor test: permittivity -3000+3000j (no unit)
Conductor test: gap 100 nm
Conductor field skin depth: 32.79 nm
Conductor half-depth, simple law: 41.42 nm
Conductor half-depth, full theory: 10.68 nm
Retardation error of half-depth/gap at 200 nm: 3.08e-01 (no unit)
Retardation error of half-depth/gap at 20 nm: 4.87e-03 (no unit)
Retardation error of half-depth/gap at 2 nm: 6.33e-05 (no unit)
OK
```
